# When the classical inversion layer is thinner than its quantum width

**Question.** Electrons in the inversion layer of a silicon MOS structure are held against the oxide by a surface field, while thermal motion spreads them into the semiconductor. How thick is the layer according to classical statistics, how does that thickness scale with field, and at what field does it fall below the width of the lowest quantum subband?

**Answer.** Let $z$ be the depth below the oxide interface, $q>0$ the elementary charge and $F>0$ the magnitude of the field, directed so that the electron potential energy $U$ rises into the semiconductor, $dU/dz=qF$. The interface is treated as an impenetrable wall at $z=0$. "Thickness" means mean depth $\langle z\rangle$ throughout, so that like is compared with like.

**The field.** Gauss's law relates the surface field to the sheet densities of inversion electrons, $N_{\rm inv}$, and of ionized acceptors in the depletion region, $N_{\rm dep}$:

$$F_s=\frac{q(N_{\rm inv}+N_{\rm dep})}{\epsilon},\qquad F_d=\frac{qN_{\rm dep}}{\epsilon}.$$

Here $\epsilon$ is the semiconductor permittivity and $F_d$ is the field just behind the inversion electrons. The depletion region is assumed much deeper than the inversion layer, so its charge hardly changes the field across that layer.

**The classical estimate.** Take the field as uniform and equal to $F$, so $U=qFz$. With Maxwell-Boltzmann statistics the density is proportional to $e^{-z/\ell}$, where $\ell=kT/(qF)$. Since $\int_0^\infty z\,e^{-z/\ell}dz=\ell^2$ and $\int_0^\infty e^{-z/\ell}dz=\ell$,

$$z_{\rm cl}=\frac{kT}{qF}.$$

The mean potential energy is $kT$ at any field. Doubling the field halves the thickness, and nothing in the classical argument stops the shrinking.

**The quantum estimate.** In the same potential, with effective mass $m$ for motion normal to the interface,

$$-\frac{\hbar^2}{2m}\psi''+qFz\,\psi=E\psi,\qquad \psi(0)=0 .$$

Put $z=Lx$ and divide by $qFL$. The kinetic coefficient becomes $\hbar^2/(2m\,qF\,L^3)$, which equals one if

$$L=\left(\frac{\hbar^2}{2m\,qF}\right)^{1/3}.$$

With $E=a\,qFL$ the equation is then $\psi''=(x-a)\psi$, derivatives now being taken with respect to $x$. Its solution that decays at large depth is $\mathrm{Ai}(x-a)$. The wall requires $\mathrm{Ai}(-a)=0$, so $a$ is one of the numbers $a_1<a_2<\dots$ for which $-a_n$ is an Airy zero, and $a_1=2.3381$. Hence

$$E_n=a_n\,qFL=a_n\left(\frac{\hbar^2}{2m}\right)^{1/3}(qF)^{2/3}.$$

The mean depth follows from the energy. If $qF$ changes by a small amount $\delta$, the perturbation is $\delta\,z$, and first-order perturbation theory gives an energy change $\delta\,\langle z\rangle_n$. Therefore

$$\langle z\rangle_n=\frac{dE_n}{d(qF)}=\frac{2E_n}{3qF}=\frac23a_nL .$$

For the lowest subband this is

$$z_q=c\left(\frac{\hbar^2}{2m\,qF}\right)^{1/3},\qquad c=\frac{2a_1}{3}=1.5587 .$$

The weaker power of the field reflects the cost of confinement: squeezing the wavefunction raises its kinetic energy.

**The crossover.** Dividing the two results gives

$$\frac{z_q}{z_{\rm cl}}=\frac{2E_1}{3kT}.$$

The classical thickness is therefore the smaller one when $E_1>\tfrac32kT$. To turn this into a field, set $z_{\rm cl}=z_q$ and multiply by $qF/c$:

$$\frac{kT}{c}=\left(\frac{\hbar^2}{2m}\right)^{1/3}(qF)^{2/3}.$$

Raising both sides to the power $3/2$ and solving for the field gives

$$F_c=\frac1q\left(\frac{kT}{c}\right)^{3/2}\left(\frac{\hbar^2}{2m}\right)^{-1/2},\qquad
\frac{z_q}{z_{\rm cl}}=\left(\frac{F}{F_c}\right)^{2/3}.$$

The second relation holds because $z_q/z_{\rm cl}\propto F^{-1/3}/F^{-1}$ and the ratio is one at $F_c$. The crossover field grows as $T^{3/2}m^{1/2}$: cooling lowers it, and a heavier normal mass raises it.

**Size of the effect.** Round parameters of silicon-like size are sufficient: $T=300$ K, relative permittivity 12, and normal mass $0.9$ electron masses for the valleys that supply the lowest subband at a (100) interface. Then $kT=25.85$ meV and $\hbar^2/(2m)=0.04233$ eV nm². The crossover is

$$qF_c=\frac{(0.02585/1.5587)^{3/2}}{(0.04233)^{1/2}}\ \text{eV/nm}=0.01038\ \text{eV/nm},$$

so $F_c=10.4$ MV/m, or $1.04\times10^5$ V/cm. Both thicknesses are 2.49 nm there.

Take $N_{\rm dep}=10^{12}$ cm⁻². Gauss's law gives $F_d=15.08$ MV/m, and each further $10^{12}$ cm⁻² of inversion electrons adds the same amount. For $N_{\rm inv}=5\times10^{12}$ cm⁻² the surface field is $6\times15.08=90.5$ MV/m, and

$$z_{\rm cl}=\frac{0.02585}{0.0905}\ \text{nm}=0.29\ \text{nm},\qquad
z_q=1.5587\left(\frac{0.04233}{0.0905}\right)^{1/3}\text{nm}=1.21\ \text{nm}.$$

The same arithmetic at other densities, with $F=F_s$, gives:

| $N_{\rm inv}$ (cm⁻²) | $F_s$ (MV/m) | $z_{\rm cl}$ (nm) | $z_q$ (nm) | $z_q/z_{\rm cl}$ |
|---|---:|---:|---:|---:|
| $\to0$ | 15.1 | 1.71 | 2.20 | 1.28 |
| $10^{12}$ | 30.2 | 0.86 | 1.75 | 2.04 |
| $5\times10^{12}$ | 90.5 | 0.29 | 1.21 | 4.24 |
| $10^{13}$ | 165.9 | 0.16 | 0.99 | 6.34 |

All these fields lie above $F_c$, so the classical thickness is the smaller one in every row. That order does not hold at every field, however. With a depletion density below about $(10.38/15.08)\times10^{12}\approx0.7\times10^{12}$ cm⁻², a sufficiently weak inversion layer has $F_s<F_c$, and the ground-subband width is then the smaller of the two.

**What happens near the crossover.** Near and below $F_c$ the ground subband alone does not represent the electrons, because higher subbands are thermally occupied even if only one normal mass is considered. When the valleys of smaller normal mass are included, this remains true well above $F_c$: at 300 K the ground subband holds only about 45% of the electrons at $N_{\rm inv}=10^{12}$ cm⁻² and 68% at $10^{13}$ cm⁻² in the self-consistent thermal calculation described at the end. Consider the subbands belonging to one normal mass in a uniform field. Each has the same constant two-dimensional density of states, so in the nondegenerate regime its population is proportional to $e^{-E_n/kT}$. With $\theta=qFL/kT$ the thermal mean depth is

$$\langle z\rangle_T=\frac{2L}{3}\,\frac{\sum_n a_n e^{-a_n\theta}}{\sum_n e^{-a_n\theta}} .$$

At low field $\theta$ is small and many levels contribute, so the sums may be replaced by integrals. The leading semiclassical count of levels below $a$ is

$$\frac1\pi\int_0^a\sqrt{a-x}\,dx=\frac{2}{3\pi}a^{3/2},$$

which gives a level density $\sqrt a/\pi$. The average of $a$ is then

$$\frac{\int_0^\infty a^{3/2}e^{-a\theta}da}{\int_0^\infty a^{1/2}e^{-a\theta}da}=\frac{\Gamma(5/2)}{\Gamma(3/2)\,\theta}=\frac{3}{2\theta},$$

and $\langle z\rangle_T\to L/\theta=kT/(qF)$. The classical thickness is recovered, as it should be.

Summing over the Airy zeros numerically gives $\langle z\rangle_T/z_{\rm cl}=1.04$ at 1 MV/m and 1.44 at $F_c$. Thus $F_c$ does not mark a sudden onset: the classical thickness is already well below the thermal quantum result there. Since $a_n\ge a_1$, the thermal depth is never less than $z_q$ in a uniform field. Valleys with a smaller normal mass do not alter this, because $L\propto m^{-1/3}$. For a normal mass of $0.2$ electron masses at 90.5 MV/m, the lowest subband has a mean depth of 2.00 nm instead of 1.21 nm.

**Does screening rescue the classical layer?** The estimates above use $F_s$ at all depths, but the inversion electrons screen the field behind them. The classical problem with screening can be solved in closed form. Poisson's equation and the Boltzmann density $n\propto e^{-U/kT}$ give

$$\frac{dF}{dz}=-\frac{qn}{\epsilon},\qquad \frac{dn}{dz}=-\frac{qF}{kT}\,n .$$

Multiply the first by $2F$ and use the second to replace $qFn$ by $-kT\,dn/dz$:

$$\frac{d(F^2)}{dz}=-\frac{2qFn}{\epsilon}=\frac{2kT}{\epsilon}\frac{dn}{dz}.$$

Deep in the layer $n\to0$ and $F\to F_d$, so integration gives

$$F^2=F_d^2+\frac{2kT}{\epsilon}n .$$

For the mean depth, write $qn/\epsilon=-d(F-F_d)/dz$ and integrate by parts. The boundary terms vanish, at the wall because $z=0$ and at large depth because $F-F_d$ decays exponentially when $F_d>0$. With $qN_{\rm inv}/\epsilon=F_s-F_d$,

$$\langle z\rangle=\frac{1}{N_{\rm inv}}\int_0^\infty zn\,dz=\frac{1}{F_s-F_d}\int_0^\infty(F-F_d)\,dz .$$

Eliminating $n$ between Poisson's equation and the first integral gives $dF/dz=-(q/2kT)(F^2-F_d^2)$. Changing the integration variable from $z$ to $F$ cancels one factor $F-F_d$:

$$\langle z\rangle=\frac{2kT}{q(F_s-F_d)}\int_{F_d}^{F_s}\frac{dF}{F+F_d}
=\frac{2kT}{q(F_s-F_d)}\ln\frac{F_s+F_d}{2F_d}.$$

For $F_s=F_d(1+\delta)$ with small $\delta$, the logarithm is $\delta/2$ to leading order and the result reduces to $kT/(qF_d)$. For $F_s\gg F_d$ it becomes $(2kT/qF_s)\ln(F_s/2F_d)$, which falls more slowly than $1/F_s$ because of the logarithm. At $F_s=11F_d$, the largest field in the tables, the local power of $F_s$ at fixed $F_d$ is about $-0.6$, not $-1$. If $F_d\to0$ at fixed $F_s$, the mean diverges because the dilute tail is no longer held by a depletion field. The ground-subband width $z_q(F_s)$ stays finite, so the classical mean depth eventually exceeds it. This can happen at ordinary depletion densities: for $N_{\rm dep}=3\times10^{11}$ cm⁻² and $N_{\rm inv}=5\times10^{12}$ cm⁻² the classical formula gives 1.53 nm, while $z_q(F_s)=1.26$ nm.

For the depletion density used in the tables, $N_{\rm dep}=10^{12}$ cm⁻², and the same $N_{\rm inv}=5\times10^{12}$ cm⁻², the formula gives

$$\langle z\rangle=\frac{2(0.02585)}{0.0905-0.0151}\ln\frac{0.0905+0.0151}{2(0.0151)}\ \text{nm}=0.86\ \text{nm}.$$

This is three times the simple estimate, yet still below 1.21 nm.

**What screening does to the quantum width.** Let $V_s=qF_sz$ be the steep well and $V_w$ the screened well, whose slope never exceeds $qF_s$. Their positive ground states are $\psi_s$ and $\psi_w$, with energies $E_s$ and $E_w$. Define $W=\psi_s'\psi_w-\psi_s\psi_w'$. The two Schrödinger equations give

$$W'=\frac{2m}{\hbar^2}\left[(V_s-V_w)-(E_s-E_w)\right]\psi_s\psi_w .$$

The bracket does not decrease with $z$. Since $W$ vanishes at the wall and at infinity, $W'$ integrates to zero. Unless the wells are identical, the bracket must then be negative first and positive later, so $W\le0$. Hence $(\psi_s/\psi_w)'=W/\psi_w^2\le0$.

Both densities are normalized, so the falling ratio $\psi_s^2/\psi_w^2$ passes through one at some depth $z_*$. The difference $\psi_s^2-\psi_w^2$ is nonnegative before $z_*$ and nonpositive after it, which means

$$\int_0^\infty(z-z_*)(\psi_s^2-\psi_w^2)\,dz\le0 .$$

The $z_*$ term integrates to zero by normalization, leaving $\langle z\rangle_s\le\langle z\rangle_w$. The value $z_q(F_s)$ is thus a lower bound on the ground-subband depth in the screened well.

**Degeneracy and a self-consistent comparison.** The first integral also gives the classical surface density, $n(0)=\epsilon(F_s^2-F_d^2)/(2kT)$. At $5\times10^{12}$ cm⁻² it is $1.0\times10^{20}$ cm⁻³. Six valleys with principal masses $0.9$, $0.2$ and $0.2$ have an effective density of states $N_c=12\,(m_{\rm dos}kT/2\pi\hbar^2)^{3/2}=2.9\times10^{19}$ cm⁻³, where $m_{\rm dos}$ is the geometric mean of the three masses. Boltzmann statistics have therefore failed, and exclusion must widen the classical layer.

To include it, let $\eta$ be the Fermi level minus the local band edge, divided by $kT$, so $d\eta/dz=-qF/kT$. The electron pressure is $P=N_ckT\,\mathcal F_{3/2}(\eta)$, with $\mathcal F_{3/2}$ the Fermi integral normalized to approach $e^\eta$ in the dilute limit. Because $dP/d\eta=kTn$, the previous argument applies with $kTn$ replaced by $P$:

$$F^2=F_d^2+\frac{2P}{\epsilon},\qquad
\langle z\rangle=\frac{kT}{q(F_s-F_d)}\int_{-\infty}^{\eta_0}\left(1-\frac{F_d}{F}\right)d\eta .$$

The surface value $\eta_0$ is fixed by $F=F_s$, and the integral is evaluated by numerical quadrature.

For the quantum side, place all electrons in the lowest subband. The field is then

$$F(z)=F_s-(F_s-F_d)\int_0^z\psi^2\,dz',$$

and the Schrödinger equation is solved on a finite-difference grid repeatedly until field and wavefunction agree. This one-subband Hartree model omits occupation of higher subbands, exchange and correlation, image forces and penetration into the oxide. The mean depths, in nm, are:

| $N_{\rm inv}$ (cm⁻²) | Boltzmann | Fermi-Dirac | Hartree |
|---|---:|---:|---:|
| $10^{12}$ | 1.39 | 1.42 | 1.98 |
| $5\times10^{12}$ | 0.86 | 0.98 | 1.57 |
| $10^{13}$ | 0.61 | 0.80 | 1.34 |

At this depletion density, $10^{12}$ cm⁻², the order survives, but the Hartree column understates the quantum depth at 300 K: it leaves the higher subbands empty, while the classical columns include thermal spreading. Filling the subbands of both normal masses with Fermi-Dirac statistics at 300 K, again self-consistently, gives mean depths of about 2.9, 2.1 and 1.7 nm at the three densities. Each is roughly twice the Fermi-Dirac classical depth.

At $10^{12}$ cm⁻² this ratio happens to agree with the simple estimate of 2.0. At $5\times10^{12}$ cm⁻² it is about 2.2, not 4.2. There, screening and degeneracy raise the classical depth from 0.29 to 0.98 nm, a factor of more than three, whereas screening and the occupation of higher subbands raise the quantum depth from 1.21 to about 2.1 nm, a factor of less than two.

The simple formulas give the field at which the classical thickness equals the ground-subband width. They do not mark the onset of quantum corrections, which are already substantial at that field, and they exaggerate the size of the error at strong inversion. With the subbands thermally occupied, the self-consistent quantum layer is about twice as deep as the degenerate classical one at the three inversion densities in the second table, for $N_{\rm dep}=10^{12}$ cm⁻². The factor depends on the depletion density: with $N_{\rm dep}=3\times10^{11}$ cm⁻² the same calculation gives about 1.5 at $N_{\rm inv}=10^{12}$ cm⁻² and 1.7 at $5\times10^{12}$ cm⁻². The shape differs as well: the classical density is largest at the interface, while the quantum density vanishes there. At depths near 1 nm, only a few atomic spacings, the effective-mass description and the ideal wall are themselves approximations, so the tabulated digits describe the model, and even the first decimal place may differ at a real interface.
